**Selectivity from two square-root etching yields**

The program studies the selectivity S = Y₁/Y₂ of two films with yields Y_i = A_i(√E − √E_i) above their thresholds E_i, where E is the ion energy and E₁ < E₂. It asserts that the ratio of the defining yields agrees with S = r[1 + Δ/(√E − √E₂)], where r = A₁/A₂ and Δ = √E₂ − √E₁. Finite differences confirm the slope, and evaluations close to E₂ and at very high energy confirm the simple pole and the slow approach to r. The strict decrease is asserted on energy grids for 300 random film pairs, with equal and reversed thresholds as controls. Further assertions cover the energy for a target selectivity, the thickness-rate ratio, the small-spread formula, the neutral-supply balance and the Child law for the sheath. For thresholds of 16 and 36 eV and r = 10, the output shows S falling from 30 at 49 eV to 15 at 100 eV. It also shows that a uniform energy spread of 5 eV half-width gives a finite selectivity of about 196 at a mean energy of 36 eV, and that a limited neutral supply can bring S below r. The spread does not remove the divergence but moves it to a mean energy of 31 eV, where the mean yield of film 2 vanishes.

## Program and output

```python
"""Selectivity of ion-assisted etching with square-root yield laws.

Yield of film i:  Y_i = A_i (sqrt(E) - sqrt(E_i)) for E > E_i, else 0.
Result under test, for E_1 < E_2 and E > E_2:
  S = Y_1/Y_2 = r [1 + D/(sqrt(E) - sqrt(E_2))],
  r = A_1/A_2,  D = sqrt(E_2) - sqrt(E_1);
S falls strictly with E, has a simple pole at E_2 and tends to r.
Energies in eV, A_i in removed units per ion per sqrt(eV).
Film parameters are round model values, not measured data.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def ion_yield(A, threshold, E):
    return A * np.maximum(np.sqrt(E) - np.sqrt(threshold), 0.0)


def mean_yield(A, threshold, centre, half_width):
    """Yield averaged over a uniform ion energy distribution."""
    low = max(threshold, centre - half_width)
    high = centre + half_width
    if high <= low:
        return 0.0
    area = quad(lambda E: ion_yield(A, threshold, E), low, high,
                epsabs=0.0, epsrel=1e-9)[0]
    return area / (2 * half_width)


A1, A2 = 0.4, 0.04
E1, E2 = 16.0, 36.0
r = A1 / A2
D = np.sqrt(E2) - np.sqrt(E1)


def selectivity(E):
    """Ratio of the two defining yields."""
    return ion_yield(A1, E1, E) / ion_yield(A2, E2, E)


def slope_formula(E):
    return -r * D / (2 * np.sqrt(E) * (np.sqrt(E) - np.sqrt(E2))**2)


# Domains: at the higher threshold only film 1 etches.
assert ion_yield(A2, E2, E2) == 0 and ion_yield(A1, E1, E2) > 0
assert ion_yield(A1, E1, E1) == 0

# Split form and slope against the defining ratio.
for E in (37.0, 49.0, 64.0, 100.0, 400.0):
    split = r * (1 + D / (np.sqrt(E) - np.sqrt(E2)))
    assert abs(selectivity(E) / split - 1) < 1e-11
    h = 1e-4
    numeric = (selectivity(E + h) - selectivity(E - h)) / (2 * h)
    assert abs(numeric / slope_formula(E) - 1) < 1e-6

# Monotonic fall for random films; reversed and equal thresholds as controls.
rng = np.random.default_rng(7)
n_sets = 300
for _ in range(n_sets):
    a, b = rng.uniform(0.01, 2.0, 2)
    high_th = rng.uniform(5.0, 80.0)
    low_th = high_th * rng.uniform(0.05, 0.98)
    grid = high_th * (1 + np.geomspace(1e-4, 1e4, 400))
    ratio = ion_yield(a, low_th, grid) / ion_yield(b, high_th, grid)
    assert np.all(np.diff(ratio) < 0) and np.all(ratio > a / b)
    reverse = ion_yield(a, high_th, grid) / ion_yield(b, low_th, grid)
    assert np.all(np.diff(reverse) > 0) and np.all(reverse < a / b)
    same = ion_yield(a, high_th, grid) / ion_yield(b, high_th, grid)
    assert np.allclose(same, a / b, rtol=1e-10)

# Simple pole at E2, and slow approach to r at high energy.
pole = 2 * r * np.sqrt(E2) * D
gap = 1e-5
assert abs(selectivity(E2 + gap) * gap / pole - 1) < 1e-5
E_huge = 1e12
assert abs(selectivity(E_huge) / r - 1) < 1e-5
assert abs((selectivity(E_huge) / r - 1) * np.sqrt(E_huge) / D - 1) < 1e-4


def energy_for(S):
    return (np.sqrt(E2) + D / (S / r - 1))**2


# Inversion against root finding on the defining ratio.
for target in (25.0, 1.1 * r, 1.01 * r):
    root = brentq(lambda E: selectivity(E) - target, E2 + 1e-6, 1e6,
                  xtol=1e-9)
    assert abs(root / energy_for(target) - 1) < 1e-8

# Thickness rates from counting removed units, in nm/min.
current_density = 1.0                     # mA/cm2
flux = current_density * 1e-3 / const.e   # ions/(cm2 s)
n1, n2 = 5.0e22, 2.3e22                  # removable units per cm3


def rate(A, threshold, density, E):
    removed_per_minute = flux * 60 * ion_yield(A, threshold, E)
    return removed_per_minute / density * 1e7


for E in (49.0, 64.0, 100.0):
    counted = rate(A1, E1, n1, E) / rate(A2, E2, n2, E)
    derived = r * (1 + D / (np.sqrt(E) - np.sqrt(E2))) * n2 / n1
    assert abs(counted / derived - 1) < 1e-11


# Energy spread: small-width formula at the higher threshold.
def spread_selectivity(E, w):
    return mean_yield(A1, E1, E, w) / mean_yield(A2, E2, E, w)


def spread_formula(w):
    return 8 * r * np.sqrt(E2) * D / w


small_w = 0.01
film2_mean = mean_yield(A2, E2, E2, small_w)
assert abs(film2_mean / (A2 * small_w / (8 * np.sqrt(E2))) - 1) < 2e-4
assert abs(spread_selectivity(E2, small_w) / spread_formula(small_w) - 1) < 2e-4

# Finite neutral supply: formula against the solved site balance.
Y_supply = 10.0


def supplied(Y):
    return Y / (1 + Y / Y_supply)


for Y in (0.08, 1.6, 30.0):
    cover = brentq(lambda c: Y_supply * (1 - c) - Y * c, 0, 1, xtol=1e-14)
    assert abs(Y * cover / supplied(Y) - 1) < 1e-10


def supplied_selectivity(E):
    return supplied(ion_yield(A1, E1, E)) / supplied(ion_yield(A2, E2, E))


assert abs(supplied_selectivity(1e14) - 1) < 1e-4

# Collisionless sheath (Child law) and ion mean free path, SI units.
E_work = 64.0
ion_mass_u = 71.0
mass = ion_mass_u * const.atomic_mass
J = current_density * 10.0                # A/m2
sheath = np.sqrt(4 / 9 * const.epsilon_0 * np.sqrt(2 * const.e / mass)
                 * E_work**1.5 / J)


def potential(x):
    return E_work * (x / sheath)**(4 / 3)


x0, step = 0.6 * sheath, 1e-3 * sheath
curvature = (potential(x0 + step) - 2 * potential(x0)
             + potential(x0 - step)) / step**2
charge = J / np.sqrt(2 * const.e * potential(x0) / mass)
assert abs(curvature * const.epsilon_0 / charge - 1) < 1e-5

pressure_mTorr, gas_T, cross_cm2 = 10.0, 400.0, 5e-15
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_T)
free_path = 1 / (gas_density * cross_cm2 * 1e-4)
collided = 1 - np.exp(-sheath / free_path)


def collided_yield(A, threshold):
    direct = ion_yield(A, threshold, E_work)
    slowed = mean_yield(A, threshold, E_work / 2, E_work / 2)
    return (1 - collided) * direct + collided * slowed


S_collided = collided_yield(A1, E1) / collided_yield(A2, E2)

print(f"Thresholds E1, E2: {E1:.0f}, {E2:.0f} eV")
print(f"Prefactors A1, A2: {A1:.2f}, {A2:.2f} per ion per sqrt(eV)")
print(f"Prefactor ratio r: {r:.2f}")
print(f"Root difference D: {D:.2f} sqrt(eV)")
print(f"Pole strength 2 r sqrt(E2) D: {pole:.1f} eV")
print(f"Random film pairs tested for monotonic fall: {n_sets}")
for E in (36.1, 37.0, 49.0, 64.0, 100.0, 400.0):
    print(f"E = {E:.1f} eV: Y1 = {ion_yield(A1, E1, E):.4f}, "
          f"Y2 = {ion_yield(A2, E2, E):.6f} per ion, "
          f"S = {selectivity(E):.2f}")
print(f"Pole term alone at 37 eV: {pole / (37.0 - E2):.1f}")
for E in (49.0, 64.0):
    print(f"Slope dS/dE at {E:.0f} eV: {slope_formula(E):.4f} per eV")
print(f"Energy for S = 25: {energy_for(25.0):.2f} eV")
print(f"Energy for S 10% above r: {energy_for(1.1 * r):.0f} eV")
print(f"Energy for S 1% above r: {energy_for(1.01 * r):.0f} eV")
print(f"Ion current density: {current_density:.1f} mA/cm2")
print(f"Ion flux: {flux:.3e} ions/(cm2 s)")
print(f"Densities n1, n2: {n1:.1e}, {n2:.1e} units/cm3")
print(f"Limit of rate selectivity r n2/n1: {r * n2 / n1:.2f}")
overetch = 20.0
print(f"Overetch, as thickness of film 1: {overetch:.0f} nm")
for E in (49.0, 64.0, 100.0):
    R1, R2 = rate(A1, E1, n1, E), rate(A2, E2, n2, E)
    print(f"E = {E:.0f} eV: rates {R1:.1f} and {R2:.2f} nm/min, "
          f"ratio {R1 / R2:.2f}, film 2 loss {overetch * R2 / R1:.2f} nm")
width = 5.0
print(f"Energy spread, uniform half-width: {width:.0f} eV")
print(f"S with spread, centre 36 eV: {spread_selectivity(E2, width):.1f}")
print(f"Small-width formula, same case: {spread_formula(width):.1f}")
print(f"S with spread, centre 49 eV: {spread_selectivity(49.0, width):.2f}")
background = 0.002
print(f"Background yield of film 2: {background:.3f} per ion")
for E in (E2, 49.0):
    capped = ion_yield(A1, E1, E) / (ion_yield(A2, E2, E) + background)
    print(f"S with background at {E:.0f} eV: {capped:.1f}")
print(f"Supply-limited yield: {Y_supply:.0f} per ion")
for E in (64.0, 400.0):
    print(f"S with limited supply at {E:.0f} eV: "
          f"{supplied_selectivity(E):.2f}")
print(f"S with limited supply at 1e14 eV (formal): "
      f"{supplied_selectivity(1e14):.4f}")
for other in (E2 - 2, E2 + 2):
    S_other = ion_yield(A1, E1, 49.0) / ion_yield(A2, other, 49.0)
    print(f"S at 49 eV if E2 were {other:.0f} eV: {S_other:.1f}")
print(f"Gas: {pressure_mTorr:.0f} mTorr, {gas_T:.0f} K; "
      f"cross section {cross_cm2:.0e} cm2; ion mass {ion_mass_u:.0f} u")
print(f"Sheath thickness at 64 eV: {sheath * 1e3:.3f} mm")
print(f"Ion mean free path: {free_path * 1e3:.2f} mm")
print(f"Share of ions colliding in sheath: {100 * collided:.1f} %")
print(f"S at 64 eV with collided ions: {S_collided:.2f}")
print("all tests passed")
```

It prints:

```
Thresholds E1, E2: 16, 36 eV
Prefactors A1, A2: 0.40, 0.04 per ion per sqrt(eV)
Prefactor ratio r: 10.00
Root difference D: 2.00 sqrt(eV)
Pole strength 2 r sqrt(E2) D: 240.0 eV
Random film pairs tested for monotonic fall: 300
E = 36.1 eV: Y1 = 0.8033, Y2 = 0.000333 per ion, S = 2411.67
E = 37.0 eV: Y1 = 0.8331, Y2 = 0.003311 per ion, S = 251.66
E = 49.0 eV: Y1 = 1.2000, Y2 = 0.040000 per ion, S = 30.00
E = 64.0 eV: Y1 = 1.6000, Y2 = 0.080000 per ion, S = 20.00
E = 100.0 eV: Y1 = 2.4000, Y2 = 0.160000 per ion, S = 15.00
E = 400.0 eV: Y1 = 6.4000, Y2 = 0.560000 per ion, S = 11.43
Pole term alone at 37 eV: 240.0
Slope dS/dE at 49 eV: -1.4286 per eV
Slope dS/dE at 64 eV: -0.3125 per eV
Energy for S = 25: 53.78 eV
Energy for S 10% above r: 676 eV
Energy for S 1% above r: 42436 eV
Ion current density: 1.0 mA/cm2
Ion flux: 6.242e+15 ions/(cm2 s)
Densities n1, n2: 5.0e+22, 2.3e+22 units/cm3
Limit of rate selectivity r n2/n1: 4.60
Overetch, as thickness of film 1: 20 nm
E = 49 eV: rates 89.9 and 6.51 nm/min, ratio 13.80, film 2 loss 1.45 nm
E = 64 eV: rates 119.8 and 13.03 nm/min, ratio 9.20, film 2 loss 2.17 nm
E = 100 eV: rates 179.8 and 26.05 nm/min, ratio 6.90, film 2 loss 2.90 nm
Energy spread, uniform half-width: 5 eV
S with spread, centre 36 eV: 195.8
Small-width formula, same case: 192.0
S with spread, centre 49 eV: 30.06
Background yield of film 2: 0.002 per ion
S with background at 36 eV: 400.0
S with background at 49 eV: 28.6
Supply-limited yield: 10 per ion
S with limited supply at 64 eV: 17.38
S with limited supply at 400 eV: 7.36
S with limited supply at 1e14 eV (formal): 1.0000
S at 49 eV if E2 were 34 eV: 25.7
S at 49 eV if E2 were 38 eV: 35.9
Gas: 10 mTorr, 400 K; cross section 5e-15 cm2; ion mass 71 u
Sheath thickness at 64 eV: 0.576 mm
Ion mean free path: 8.28 mm
Share of ions colliding in sheath: 6.7 %
S at 64 eV with collided ions: 20.27
all tests passed
```
